# Reading nitride trap density from an isothermal discharge

A SONOS capacitor stores electrons in traps of its nitride layer. During a bake they escape, and the threshold voltage $V_T$ falls. This guide turns the slope of $V_T$ against $\ln t$ into a trap density at a known energy depth. At each **Predict** prompt, write down your answer before reading on.

## Premises and conventions

From gate to silicon, the stack is: gate, blocking layer (thickness $d_B$, absolute permittivity $\varepsilon_B$), nitride ($d_N$, $\varepsilon_N$), tunnel oxide, silicon.

1. The depth $E>0$ of a trap is measured downwards from the nitride conduction band edge. The density $g(E)$, per volume and per energy, is the same at every position in the nitride.
2. A filled trap carries charge $-q$, with $q>0$, and an empty one is neutral. All traps are filled at $t=0$.
3. The temperature $T$ is constant. A filled trap emits at the rate $e(E)=\nu\,e^{-E/kT}$, where $\nu$ depends on neither depth, position nor field.
4. An emitted electron leaves the stack at once and is not retrapped. Emission is the only loss, and no other charge in the insulators changes.
5. $V_T$ is the gate voltage at a fixed silicon surface potential, read at the bake temperature. The silicon charge is therefore the same at every reading.
6. $g$ is twice continuously differentiable, and it vanishes for $E\le 0$ and beyond some greatest depth. Its derivatives obey $|g'|\le G_1$ and $|g''|\le G_2$.

## Step 1: From trapped charge to threshold voltage

**Predict:** does an electron near the tunnel oxide shift $V_T$ more or less than one near the blocking layer?

Let $n$ be the number of trapped electrons per volume, and let $y$ run through the nitride from the blocking layer ($y=0$) to the tunnel oxide ($y=d_N$). Count the displacement $D$ as positive towards the silicon. Premise 5 fixes its value $D_s$ in the tunnel oxide. Gauss's law in the nitride is $dD/dy=-qn$, so

$$D(y)=D_s+qn\,(d_N-y).$$

At $y=0$ this gives $D_s+qn\,d_N$, which is the displacement throughout the blocking layer. The voltage across each layer is the integral of $D/\varepsilon$. The part due to trapped electrons is

$$\Delta V_T=\int_0^{d_N}\frac{qn(d_N-y)}{\varepsilon_N}\,dy+\frac{qn\,d_N d_B}{\varepsilon_B}=qnA,$$

$$A=d_N\left[\frac{d_N}{2\varepsilon_N}+\frac{d_B}{\varepsilon_B}\right].\tag{1}$$

**Answer:** more. A thin sheet of electrons at $y$ raises $D$ everywhere between itself and the gate. Its shift per unit charge is $y/\varepsilon_N+d_B/\varepsilon_B$, which grows with $y$. The factor $1/2$ in (1) comes from averaging $y$ over the layer.

## Step 2: Let the traps empty

Without retrapping, the occupancy $f$ of traps at depth $E$ obeys $df/dt=-e(E)f$ with $f(0)=1$. Its solution is $f=\exp(-\nu t\,e^{-E/kT})$. Adding up all depths gives

$$n(t)=\int_{-\infty}^{\infty} g(E)\,\exp\!\left(-\nu t\,e^{-E/kT}\right)dE.\tag{2}$$

The lower limit may be $-\infty$ because $g$ vanishes for $E\le0$.

**Predict:** at time $t$, which depth separates the mostly empty traps from the mostly full ones?

The exponent in $f$ equals $-1$ when $e(E)\,t=1$. This defines the **emission front**

$$E^*(t)=kT\ln(\nu t).\tag{3}$$

With the scaled distance $s=(E-E^*)/kT$, the occupancy becomes $f=\exp(-e^{-s})$. It tends to 0 far on the shallow side and to 1 far on the deep side. As time passes, the profile keeps its shape in $s$ and moves deeper by $kT$ per unit of $\ln t$.

## Step 3: Differentiate with respect to $\ln t$

**Predict:** if a step of fixed shape moves through a nearly constant density $g$, how many electrons per volume are lost per unit of $\ln t$?

Since $\partial s/\partial\ln t=-1$ at fixed $E$,

$$-\frac{\partial f}{\partial \ln t}=\frac{df}{ds}=e^{-s-e^{-s}}\equiv w(s).$$

Differentiating (2) under the integral, which the bounded support of $g$ permits, and using $dE=kT\,ds$ gives

$$-\frac{dn}{d\ln t}=kT\,\langle g\rangle,\qquad \langle g\rangle=\int_{-\infty}^{\infty}g(E^*+kTs)\,w(s)\,ds.\tag{4}$$

The function $w$ is a proper weight: it is positive, and its integral is $f(s\to\infty)-f(s\to-\infty)=1$. Its derivative is $(e^{-s}-1)\,w$, so its single maximum lies at $s=0$. Emission per unit energy in a constant density therefore peaks at the front.

**Answer:** about $kT\,g(E^*)$, provided $\langle g\rangle$ may be replaced by $g(E^*)$. The next step bounds the error of that replacement.

## Step 4: Say what "broad" means

**Predict:** the weight peaks at $s=0$. Is its mean also at $s=0$?

Substitute $u=e^{-s}$, which turns $w(s)\,ds$ into the weight $e^{-u}du$ on $0<u<\infty$. The moments then follow from derivatives of $\Gamma(1+p)=\int_0^\infty u^p e^{-u}du$ at $p=0$:

$$\langle s\rangle=-\Gamma'(1)=\gamma,\qquad \langle s^2\rangle=\Gamma''(1)=\gamma^2+\frac{\pi^2}{6}.$$

Here $\gamma=$ 0.5772 is Euler's constant. The variance of $s$ is $\pi^2/6$.

**Answer:** no. The mean emitting depth in a constant density is

$$\bar E(t)=kT\left[\ln(\nu t)+\gamma\right],\tag{5}$$

which is deeper than the front by $\gamma kT$.

Now expand $g$ about $\bar E$ to second order with Taylor's remainder. The linear term averages to zero, and the remainder is at most $\tfrac12G_2(E-\bar E)^2$. Hence

$$\left|\langle g\rangle-g(\bar E)\right|\le\frac{\pi^2}{12}\,G_2\,(kT)^2.$$

Moving from $\bar E$ to $E^*$ changes $g$ by at most $\gamma kT\,G_1$. By the triangle inequality,

$$\left|\langle g\rangle-g(E^*)\right|\le\gamma\,kT\,G_1+\frac{\pi^2}{12}\,G_2\,(kT)^2.\tag{6}$$

A distribution is **broad** at $E^*$ when the right side of (6) is small compared with $g(E^*)$.

## Step 5: Assemble the result

Equation (1) gives $-dV_T/d\ln t=-qA\,dn/d\ln t$. Inserting (4) yields $qA\,kT\langle g\rangle$, and for a broad distribution

$$\boxed{-\frac{dV_T}{d\ln t}\simeq q\,kT\,g(E^*)\,d_N\left[\frac{d_N}{2\varepsilon_N}+\frac{d_B}{\varepsilon_B}\right],\qquad E^*=kT\ln(\nu t)}$$

The slope gives the density, and the time gives the depth.

**Predict:** what changes if the value used for $\nu$ is ten times too large?

The density computed from the slope stays the same, because $\nu$ does not enter it. The assigned depth is too large by $kT\ln 10$.

## Step 6: Use two readings

Two readings, $V_1$ at $t_1$ and $V_2$ at $t_2$, give a finite drop instead of a derivative. Put $\Lambda=\ln(t_2/t_1)$ and integrate the slope $qA\,kT\langle g\rangle$ over $\ln t$:

$$\bar g\equiv\frac1\Lambda\int_{\ln t_1}^{\ln t_2}\langle g\rangle\,d\ln t=\frac{V_1-V_2}{qA\,kT\,\Lambda}.\tag{7}$$

Thus $\bar g$ is a weighted average of $g$. Averaging (5) over $\ln t$ gives the mean depth of this weight,

$$E_m=kT\left[\ln\!\left(\nu\sqrt{t_1t_2}\right)+\gamma\right].$$

Its variance is the sum of the variance of $w$ and that of a uniform spread of length $\Lambda$. The standard deviation in energy is therefore

$$\sigma_E=kT\sqrt{\frac{\pi^2}{6}+\frac{\Lambda^2}{12}}.$$

## Numerical illustration

Consider a model SONOS capacitor with a 6 nm nitride, baked at 423 K. The assumed parameters are a blocking layer of 7 nm, relative permittivities of 7.5 for the nitride and 3.9 for the blocking layer, and $\nu=$ 10¹³ s$^{-1}$. The illustrative readings are $V_1=$ 2.50 V at 1000 s and $V_2=$ 2.38 V at 10000 s.

**Predict:** which quantities do you need first? They are $kT$, $\Lambda$ and $A$.

- The thermal energy is $kT=$ 36.5 meV, and $\Lambda=$ 2.30.
- The slope is $(V_1-V_2)/\Lambda=$ 52.1 mV per unit of $\ln t$.
- Equation (1) gives $qA=$ 2.38 × 10⁻¹⁹ V cm$^3$.
- Equation (7) gives $\bar g=$ 6.00 × 10¹⁸ cm$^{-3}$ eV$^{-1}$.
- The front moves from 1.343 eV to 1.427 eV.
- The mean depth is $E_m=$ 1.406 eV, with $\sigma_E=$ 52.7 meV.

To check the extraction, insert a constant density $\bar g$ into the integral (2), over an assumed trap band from $E=0$ to 60 $kT$, and integrate numerically at both times. The predicted drop is 0.120 V, which reproduces $V_1-V_2$.

For this model capacitor, the discharge therefore measures an average trap density of 6.00 × 10¹⁸ cm$^{-3}$ eV$^{-1}$ around a depth of 1.41 eV.